\section{Lam\'e stress field of a long via in silicon}

A filled via whose expansion coefficient differs from that of silicon pushes or pulls on the surrounding wafer when the temperature changes. The resulting stress follows from a radial displacement with two integration constants in each material. Equal elastic constants reduce the field to one stress scale.

\subsection{Premises and conventions}

\begin{enumerate}
\item The via is a straight circular cylinder of radius $a$, bonded to silicon that extends laterally without bound. Cylindrical coordinates $(r,\theta,z)$ have their $z$ axis on the via axis.
\item Both materials are linear elastic and isotropic, with the same Young's modulus $E>0$ and Poisson ratio $\nu$, where $-1<\nu<1/2$. Strains are small.
\item The body is free of stress at a reference temperature. The temperature then changes uniformly by $\Delta T$, and the expansion coefficients $\alpha_{\mathrm{via}}$ and $\alpha_{\mathrm{Si}}$ are constant over this change.
\item The field is axisymmetric and without twist, and its stresses do not depend on $z$. This describes a long via away from its ends.
\item The total axial strain in both materials is the free thermal strain $\alpha_{\mathrm{Si}}\Delta T$ of the silicon. This is the meaning of plane strain here.
\end{enumerate}

Tensile stress is positive. Displacements $\mathbf u$ and strains $\varepsilon_i$ are measured from the state in which the whole body has expanded uniformly by $\alpha_{\mathrm{Si}}\Delta T$. In this description silicon has no thermal strain of its own, and the via has the misfit strain
\begin{equation}
e=(\alpha_{\mathrm{via}}-\alpha_{\mathrm{Si}})\,\Delta T
\end{equation}
in each of the three directions. Premise 5 becomes $\varepsilon_z=0$.

\subsection{Strains, stresses and equilibrium}

By symmetry the displacement has the single component $u(r)$ along $r$. The normal strains are
\begin{equation}
\varepsilon_r=\frac{du}{dr},\qquad
\varepsilon_\theta=\frac{u}{r},\qquad
\varepsilon_z=0,
\end{equation}
and the shear strains vanish. Stress is produced by the elastic strain, which is the strain $\varepsilon_i$ minus the misfit strain. Let $\chi=1$ in the via and $\chi=0$ in silicon. Hooke's law then reads
\begin{equation}
\sigma_i=\lambda\,(\varepsilon_r+\varepsilon_\theta+\varepsilon_z-3\chi e)
+2\mu\,(\varepsilon_i-\chi e),
\qquad i=r,\theta,z,
\end{equation}
with the Lam\'e constants
\begin{equation}
\lambda=\frac{E\nu}{(1+\nu)(1-2\nu)},\qquad
\mu=\frac{E}{2(1+\nu)}.
\end{equation}

Consider an element of unit height between $r$ and $r+dr$ that subtends the angle $d\theta$. The two curved faces contribute the net radial force $d(r\sigma_r)\,d\theta$. The two flat faces at constant $\theta$ are inclined to each other by $d\theta$ and contribute $-\sigma_\theta\,dr\,d\theta$. Their sum is zero, so
\begin{equation}
\frac{d(r\sigma_r)}{dr}=\sigma_\theta
\quad\Longleftrightarrow\quad
\frac{d\sigma_r}{dr}+\frac{\sigma_r-\sigma_\theta}{r}=0 .
\end{equation}
Axial equilibrium is satisfied because $\sigma_z$ does not depend on $z$ and the shear stresses vanish.

Within either material the misfit terms in $\sigma_r$ and $\sigma_\theta$ are equal constants. They cancel from the equilibrium equation, which becomes
\begin{equation}
(\lambda+2\mu)\left(\frac{d^2u}{dr^2}+\frac1r\frac{du}{dr}-\frac{u}{r^2}\right)
=(\lambda+2\mu)\,\frac{d}{dr}\left[\frac1r\frac{d(ru)}{dr}\right]=0 .
\end{equation}
The stated range of $\nu$ makes $\lambda+2\mu$ positive, so the bracket is a constant. Let $A$ denote half of it. Integrating $d(ru)/dr=2rA$ gives
\begin{equation}
u=Ar+\frac{B}{r}.
\end{equation}
The constants $A$ and $B$ may differ between via and silicon.

\subsection{Boundary and interface conditions}

In the via the displacement must stay finite at $r=0$, so $B=0$ there and $u=Ar$. In silicon a term proportional to $r$ would give a radial stress that does not decay with distance. Since the stress must vanish far from the via, this term is absent and $u=B/r$. From here on, $A$ denotes the constant of the via and $B$ that of the silicon.

The bond makes $u$ continuous at $r=a$:
\begin{equation}
Aa=\frac{B}{a}\quad\Longrightarrow\quad B=Aa^2 .
\end{equation}

The radial stress is continuous as well, because the two materials exert equal and opposite tractions on each other. In the via $\varepsilon_r=\varepsilon_\theta=A$, hence
\begin{equation}
\sigma_r^{\mathrm{via}}=2(\lambda+\mu)A-(3\lambda+2\mu)e .
\end{equation}
In silicon $\varepsilon_r=-Aa^2/r^2$ and $\varepsilon_\theta=+Aa^2/r^2$. Their sum is zero, so the $\lambda$ term drops out and
\begin{equation}
\sigma_r^{\mathrm{Si}}=-2\mu\,\frac{Aa^2}{r^2}.
\end{equation}
Equating the two at $r=a$ gives
\begin{equation}
2(\lambda+2\mu)A=(3\lambda+2\mu)e .
\end{equation}
The definitions of the Lam\'e constants yield
\begin{equation}
3\lambda+2\mu=\frac{E}{1-2\nu},\qquad
\lambda+2\mu=\frac{E(1-\nu)}{(1+\nu)(1-2\nu)},
\end{equation}
and therefore
\begin{equation}
A=\frac{1+\nu}{2(1-\nu)}\,e .
\end{equation}

\subsection{The stress field}

Define the stress scale
\begin{equation}
S=\frac{EA}{1+\nu}=\frac{E\,e}{2(1-\nu)} .
\end{equation}
It has the sign of $e$. In silicon, $r>a$, Hooke's law gives
\begin{equation}
\boxed{\;\sigma_r=-S\,\frac{a^2}{r^2},\qquad
\sigma_\theta=+S\,\frac{a^2}{r^2},\qquad
\sigma_z=0 .\;}
\end{equation}
The axial stress vanishes because both $\varepsilon_z$ and the sum of the three strains are zero.

In the via, $r<a$, continuity of traction gives $\sigma_r=-S$. The equality $\varepsilon_r=\varepsilon_\theta$ gives $\sigma_\theta=\sigma_r$. For the axial stress, the inverse form of Hooke's law is convenient:
\begin{equation}
\varepsilon_z-e=\frac{\sigma_z-\nu(\sigma_r+\sigma_\theta)}{E}.
\end{equation}
With $\varepsilon_z=0$ and $Ee=2(1-\nu)S$ it follows that
\begin{equation}
\sigma_z=-Ee-2\nu S=-2(1-\nu)S-2\nu S=2\sigma_r .
\end{equation}
Thus
\begin{equation}
\boxed{\;\sigma_r=\sigma_\theta=-S,\qquad \sigma_z=2\sigma_r .\;}
\end{equation}

For $e>0$ the via is compressed in all directions, while the silicon carries radial compression and hoop tension of equal magnitude. For $e<0$ every sign reverses. At the wall $\sigma_r$ is continuous, whereas $\sigma_\theta$ jumps from $-S$ in the via to $+S$ in silicon. The jump is compatible with equilibrium, since $\sigma_\theta$ exerts no traction on the wall.

The von Mises stress is defined by
\begin{equation}
\sigma_{\mathrm{vM}}^2=\tfrac12\left[(\sigma_r-\sigma_\theta)^2+(\sigma_\theta-\sigma_z)^2+(\sigma_z-\sigma_r)^2\right].
\end{equation}
Insertion of the two fields gives
\begin{equation}
\sigma_{\mathrm{vM}}^{\mathrm{via}}=|S|,\qquad
\sigma_{\mathrm{vM}}^{\mathrm{Si}}=\sqrt3\,|S|\,\frac{a^2}{r^2}.
\end{equation}
On the silicon side of the wall it is larger than in the via by the factor $\sqrt3$.

\subsection{Origin of the axial condition}

Premise 5 can be obtained as a limit. Replace the unbounded silicon by a long cylinder of outer radius $b$, with a free lateral surface and no resultant axial force. The field found above leaves the radial stress $-Sa^2/b^2$ at $r=b$ and the axial force $-2\pi Sa^2$ on a cross-section. Both are removed by adding, throughout via and silicon, the uniform stress
\begin{equation}
\sigma_r=\sigma_\theta=S\,\frac{a^2}{b^2},\qquad
\sigma_z=2\sigma_r .
\end{equation}
Its axial force is $\pi b^2\sigma_z=2\pi Sa^2$, as required. Because the elastic constants are equal, this stress produces the same uniform strain in both materials and keeps the bond intact. The added axial strain is
\begin{equation}
\varepsilon_z=\frac{2(1-\nu)S}{E}\,\frac{a^2}{b^2}
=e\,\frac{a^2}{b^2}.
\end{equation}
By Saint-Venant's principle the sum describes the cylinder away from its ends. As $b/a\to\infty$ the added stress and strain tend to zero. The silicon then imposes its own free axial strain on the via, which is premise 5.

\subsection{Energy check}

The strain energy per unit length offers a check in which the stresses enter quadratically. The energy density is
\begin{equation}
w=\frac{1}{2E}\left[\sigma_r^2+\sigma_\theta^2+\sigma_z^2
-2\nu(\sigma_r\sigma_\theta+\sigma_\theta\sigma_z+\sigma_z\sigma_r)\right].
\end{equation}
It equals $(3-5\nu)S^2/E$ in the via and $(1+\nu)S^2a^4/(Er^4)$ in silicon. Integration over the cross-section gives
\begin{equation}
W=\pi a^2\,\frac{(3-5\nu)S^2}{E}
+\int_a^\infty\frac{(1+\nu)S^2a^4}{E\,r^4}\,2\pi r\,dr
=\frac{4\pi a^2(1-\nu)S^2}{E}.
\end{equation}

The same energy is half the integral of stress times elastic strain. Up to a radius $R>a$, the part that contains $\varepsilon_r$ and $\varepsilon_\theta$ is, by equilibrium,
\begin{equation}
\frac12\int_0^R(\sigma_r\varepsilon_r+\sigma_\theta\varepsilon_\theta)\,2\pi r\,dr
=\pi\int_0^R\frac{d(r\sigma_r u)}{dr}\,dr
=\pi R\,\sigma_r(R)\,u(R).
\end{equation}
The product $r\sigma_r u$ is continuous at the wall, so the integration passes through $r=a$ without an extra term. The right-hand side is proportional to $R^{-2}$ and vanishes as $R\to\infty$. What remains is the misfit term in the via:
\begin{equation}
W=-\frac{e}{2}\,(\sigma_r+\sigma_\theta+\sigma_z)\,\pi a^2
=2\pi Se\,a^2 .
\end{equation}
With $e=2(1-\nu)S/E$ this equals the energy obtained from the densities.

\subsection{Numerical illustration: a nickel-filled via}

Take a nickel-filled via of diameter 30~$\mu$m in a MEMS interposer, so that $a=15$~$\mu$m. The via is free of stress at 293~K and is heated to 393~K, which gives $\Delta T=100$~K. The expansion coefficient of nickel is the compiled value 13.4~ppm/K (Kaye and Laby Online, NPL, at 293~K), held constant as premise 3 requires. The surrounding silicon is represented by an assumed coefficient of 3~ppm/K. The elastic constants common to via and silicon are assumed to be $E=160$~GPa and $\nu=0.25$. The stresses below are therefore those of the model.

The misfit strain is
\begin{equation}
e=(\alpha_{\mathrm{via}}-\alpha_{\mathrm{Si}})\Delta T=0.104\,\%,
\end{equation}
and the stress scale is
\begin{equation}
S=\frac{Ee}{2(1-\nu)}=111\ \mathrm{MPa}.
\end{equation}
The field has the following values.

\begin{center}
\begin{tabular}{lccc}
\hline
Position & $\sigma_r$ (MPa) & $\sigma_\theta$ (MPa) & $\sigma_z$ (MPa)\\
\hline
Via, $r<a$ & −111 & −111 & −222\\
Silicon at the wall, $r=a$ & −111 & 111 & zero\\
Silicon at $r=2\,a$ & −27.7 & 27.7 & zero\\
\hline
\end{tabular}
\end{center}

Relative to the free expansion of the silicon, the wall moves outward by $u(a)=Aa=13$~nm. For a chosen stress limit $\sigma_c=10$~MPa, the condition $Sa^2/r_c^2=\sigma_c$ gives
\begin{equation}
r_c=a\sqrt{\frac{S}{\sigma_c}}=50.0\ \mu\mathrm{m}.
\end{equation}
Beyond this distance from the via axis, the radial and hoop stresses in the silicon of the model are both smaller in magnitude than $\sigma_c$.